# Why thermal deconvolution of a charge derivative amplifies noise exponentially: a program that tests the result

```python
# Result under test: thermal smearing multiplies the Fourier transform of a
# density of states g(E) by H(s) = a s / sinh(a s), a = pi k T, so free-form
# recovery of g up to wavenumber S amplifies charge noise as exp(a S).
# n(mu): electrons per cm3 at Fermi level mu; D = dn/dmu; s: wavenumber in 1/eV;
# tau = k T in eV; sigma_n: error of one charge sample; step: sample spacing in eV.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import expit
from scipy.stats import norm

k_ev = const.k / const.e
q = const.e
eps0_cm = const.epsilon_0 / 100.0          # F/cm
T = 300.0
tau = k_ev * T
a = np.pi * tau


def kernel(x, t=tau):
    return expit(x / t) * expit(-x / t) / t


def transfer(s, t=tau):
    y = np.pi * t * s
    return y / np.sinh(y)


def gauss(x, sd):
    return np.exp(-0.5 * (x / sd) ** 2) / (sd * np.sqrt(2 * np.pi))


def noise_sd(S, sigma, spacing, t=tau):
    b = np.pi * t
    bracket = np.sinh(2 * b * S) / (4 * b) - S / 2
    return sigma * np.sqrt(spacing * bracket / (np.pi * b**2))


# --- Fourier transform of the Fermi derivative, by direct quadrature
x = np.arange(-1500, 1501) * 1e-3


def transform_numeric(s):
    return np.sum(kernel(x) * np.cos(s * x)) * 1e-3


periods = [0.2, 0.1, 0.05, 0.02]
H_num = [transform_numeric(2 * np.pi / p) for p in periods]
for p, value in zip(periods, H_num):
    assert abs(value / transfer(2 * np.pi / p) - 1) < 1e-4
s1, s2 = 150.0, 250.0
decay = -np.log(transform_numeric(s2) / s2 * s1 / transform_numeric(s1)) / (s2 - s1)
assert abs(decay / a - 1) < 1e-5

# --- a kernel of equal variance but with a cusp: only algebraic decay
variance = np.sum(x**2 * kernel(x)) * 1e-3
b_exp = np.sqrt(variance / 2)
xf = np.arange(-15000, 15001) * 1e-4
s_test = 2 * np.pi / 0.05
cusp_num = np.sum(np.exp(-abs(xf) / b_exp) / (2 * b_exp) * np.cos(s_test * xf)) * 1e-4
assert abs(cusp_num * (1 + (b_exp * s_test) ** 2) - 1) < 1e-3
assert abs(variance / (a**2 / 3) - 1) < 1e-6

# --- charge derivative equals the smeared density
E = np.arange(-2000, 2001) * 5e-4


def charge(mu, density, energy=E):
    de = energy[1] - energy[0]
    occupation = expit((np.atleast_1d(mu)[:, None] - energy[None, :]) / tau)
    return occupation @ density * de


g_test = gauss(E, 0.05)
difference = (charge(0.031, g_test) - charge(0.029, g_test))[0] / 0.002
smeared = np.sum(g_test * kernel(E - 0.03)) * 5e-4
assert abs(difference / smeared - 1) < 1e-3

# --- exact inverse as analytic continuation to the edge of the strip
Ec = np.arange(-25000, 25001) * 2e-5


def continued(eta, mu=0.03):
    f = 1 / (1 + np.exp((Ec - mu - 1j * (a - eta)) / tau))
    return np.sum(gauss(Ec, 0.05) * f).imag * 2e-5 / a


recovered = 2 * continued(2e-4) - continued(4e-4)
assert abs(recovered / gauss(0.03, 0.05) - 1) < 1e-3

# --- derivative series for broad structure
hs = 0.02
Dv = [np.sum(gauss(E, 0.15) * kernel(E - j * hs)) * 5e-4 for j in range(-2, 3)]
D2 = np.dot([-1, 16, -30, 16, -1], Dv) / (12 * hs**2)
D4 = np.dot([1, -4, 6, -4, 1], Dv) / hs**4
g_broad = gauss(0.0, 0.15)
raw_error = Dv[2] / g_broad - 1
corrected_error = (Dv[2] - a**2 * D2 / 6) / g_broad - 1
assert abs((g_broad - Dv[2] + a**2 * D2 / 6) / (a**4 * D4 / 120) - 1) < 0.10

# --- packets of fine ripple: data norm collapses while density norm does not
xp = np.arange(-2000, 2001) * 1e-3
width = 0.3
kernel_grid = kernel(np.arange(-1000, 1001) * 1e-3)
packet_ratios = []
for p in (0.1, 0.05):
    s = 2 * np.pi / p
    packet = np.cos(s * xp) * np.exp(-0.5 * (xp / width) ** 2)
    data = np.convolve(packet, kernel_grid, mode="same") * 1e-3
    ratio = np.linalg.norm(data) / np.linalg.norm(packet)
    packet_ratios.append(ratio)
    # the exponential factor accounts for the finite spectral width of the packet
    assert abs(ratio / (transfer(s) * np.exp(a**2 / (2 * width**2))) - 1) < 0.03

# --- noise law against a least-squares covariance with integrated responses
step = 0.005
cell, modes = 4.0, 40
mu_cell = np.arange(int(round(cell / step))) * step
columns = []
for m in range(1, modes + 1):
    s = 2 * np.pi * m / cell
    integral = quad(lambda e: np.sin(s * e) * expit(-e / tau), 0, 1.0,
                    limit=300, epsabs=1e-12, epsrel=1e-10)[0]
    response = 1 / s - 2 * integral
    assert abs(response * np.sinh(a * s) / a - 1) < 1e-5
    columns += [response * np.sin(s * mu_cell), -response * np.cos(s * mu_cell)]
A = np.array(columns).T
at_zero = np.tile([1.0, 0.0], modes)
ls_sd = np.sqrt(at_zero @ np.linalg.solve(A.T @ A, at_zero))
law_sd = noise_sd(2 * np.pi * (modes + 0.5) / cell, 1.0, step)
assert abs(ls_sd / law_sd - 1) < 0.01

# --- thin-film example; material parameters are rough typical values
# The sd of g and the finest periods hold for a long record of samples;
# for a sweep of only 0.5 eV, as in the doublet test, they are optimistic.
film_cm, oxide_cm = 10e-7, 100e-7
trap_density, depth = 5e16, 0.4
gate_error = 1e-4
eps_oxide, eps_film = 3.9, 10.0
C_ox = eps_oxide * eps0_cm / oxide_cm
sigma_Q = C_ox * gate_error
sigma_n = sigma_Q / (q * film_cm)
target = 1e17
sds = [noise_sd(2 * np.pi / p, sigma_n, step) for p in periods]


def finest_period(sigma, t=tau):
    def excess(p):
        return np.log(noise_sd(2 * np.pi / p, sigma, step, t) / target)
    return brentq(excess, 0.01, 0.5)


p_now = finest_period(sigma_n)
p_quiet = finest_period(sigma_n / 1000)
p_cold = finest_period(sigma_n, k_ev * 150)
p_asym = 2 * np.pi * a / np.log(target / sigma_n * np.sqrt(8 * np.pi * a**3 / step))
assert abs(p_asym / p_now - 1) < 0.01

# --- doublet against a single peak of equal area, mean and variance
mu = -0.7 + step * np.arange(101)
peak_sd = 0.004


def compare(split):
    c = E + depth
    double = 0.5 * (gauss(c - split / 2, peak_sd) + gauss(c + split / 2, peak_sd))
    single = gauss(c, np.hypot(peak_sd, split / 2))
    n_double = trap_density * charge(mu, double)
    n_single = trap_density * charge(mu, single)
    centre = np.argmin(abs(c))
    return (n_double, n_single, trap_density * double[centre],
            trap_density * single[centre])


n_d, n_s, centre_d, centre_s = compare(0.020)
delta = n_d - n_s
d20 = np.linalg.norm(delta) / sigma_n
n_d40, n_s40, _, _ = compare(0.040)
d40 = np.linalg.norm(n_d40 - n_s40) / sigma_n
assert np.max(abs(delta)) < sigma_n and centre_s > 5 * centre_d
error_prob = norm.cdf(-d20 / 2)
rng = np.random.default_rng(7)
trials = n_d + sigma_n * rng.standard_normal((20000, len(mu)))
wrong = np.mean(np.sum((trials - n_d) ** 2, axis=1) > np.sum((trials - n_s) ** 2, axis=1))
assert abs(wrong - error_prob) < 0.015

# --- sizes of neglected effects
# The Fermi-level error is taken to leave the measured charge unchanged. If charge
# is inferred from C_ox (V_g - mu), the same error enters it too and costs more.
slope = np.gradient(n_s, step)
axis_noise = np.max(slope) * gate_error
d20_axis = np.sqrt(np.sum(delta**2 / (sigma_n**2 + (slope * gate_error) ** 2)))
bending = q * trap_density * film_cm**2 / (2 * eps_film * eps0_cm)
band_states, attempt = 5e18, 1e12
free_centre = band_states * np.exp(-depth / tau)
free_top = band_states * np.exp(mu[-1] / tau)
emission = [np.exp(depth / (k_ev * t)) / attempt for t in (300, 150, 100)]
emission_deep = np.exp(-mu[0] / tau) / attempt
temp_change = transfer(s_test) / transfer(s_test, k_ev * (T + 1)) - 1
total_Q = q * trap_density * film_cm
field = total_Q / (eps_oxide * eps0_cm) / 1e6

print(f"temperature {T:.0f} K; kT = {tau:.5f} eV; pi kT = {a:.5f} eV")
print(f"2 pi^2 kT = {2 * np.pi * a:.4f} eV")
print(f"decay rate of transform from quadrature = {decay:.5f} eV")
print(f"rms width of thermal kernel = {np.sqrt(variance):.5f} eV")
for p, value, sd in zip(periods, H_num, sds):
    print(f"period {p:.3f} eV: H = {value:.3e}, 1/H = {1 / value:.3e}, "
          f"sd of g = {sd:.2e} cm^-3 eV^-1")
print(f"equal-variance cusp kernel, period 0.05 eV: 1/H = {1 / cusp_num:.2f}")
print(f"continuation: g = {recovered:.5f}, true {gauss(0.03, 0.05):.5f} 1/eV")
print(f"broad peak (sd 0.15 eV): raw error {100 * raw_error:.2f} %, "
      f"after one correction {100 * corrected_error:.3f} %")
print(f"packet norm ratios, periods 0.1 and 0.05 eV: "
      f"{packet_ratios[0]:.3e}, {packet_ratios[1]:.3e}")
print(f"noise gain sd(g)/sigma_n: least squares {ls_sd:.2f}, law {law_sd:.2f} 1/eV")
print(f"film {film_cm * 1e7:.0f} nm, oxide {oxide_cm * 1e7:.0f} nm, "
      f"sample step {step * 1e3:.0f} meV")
print(f"trap density {trap_density:.1e} cm^-3 at depth {depth:.2f} eV")
print(f"Fermi-level sweep {mu[0]:.2f} to {mu[-1]:.2f} eV, {len(mu)} samples")
print(f"oxide capacitance {C_ox * 1e6:.5f} uF/cm2; gate error {gate_error * 1e3:.2f} mV")
print(f"charge error {sigma_Q * 1e6:.3e} uC/cm2 = {sigma_n:.3e} cm^-3")
print(f"total trap charge {total_Q * 1e6:.5f} uC/cm2")
print(f"tolerated error of g: {target:.1e} cm^-3 eV^-1")
print(f"finest period at 300 K: {p_now * 1e3:.1f} meV (asymptotic {p_asym * 1e3:.1f})")
print(f"finest period, noise 1000 times lower: {p_quiet * 1e3:.1f} meV")
print(f"finest period at 150 K: {p_cold * 1e3:.1f} meV")
print(f"width (sd) of each doublet peak {peak_sd * 1e3:.1f} meV")
print(f"20 meV doublet: g at centre {centre_d:.2e}, single {centre_s:.2e} cm^-3 eV^-1")
print(f"largest charge difference {np.max(abs(delta)):.2e} cm^-3 "
      f"= {np.max(abs(delta)) / sigma_n:.2f} sigma_n")
print(f"separation d: 20 meV doublet {d20:.2f}, 40 meV doublet {d40:.2f}")
print(f"20 meV decision error: formula {error_prob:.3f}, simulated {wrong:.3f}")
print(f"neglected Fermi-level error adds up to {axis_noise:.2e} cm^-3 "
      f"= {axis_noise / sigma_n:.2f} sigma_n")
print(f"20 meV separation d with independent Fermi-level error: {d20_axis:.2f}")
print(f"band bending, traps full, film permittivity {eps_film:.0f}: {bending * 1e3:.2f} mV")
print(f"band-edge states (rough) {band_states:.1e} cm^-3")
print(f"band-edge charge at trap centre {free_centre:.2e}, at sweep top {free_top:.2e} cm^-3")
print(f"attempt rate (rough) {attempt:.1e} 1/s")
print(f"emission time at 0.4 eV: 300 K {emission[0]:.2e} s, "
      f"150 K {emission[1]:.2e} s, 100 K {emission[2]:.2e} s")
print(f"emission time at deepest sweep point, 300 K: {emission_deep:.2e} s")
print(f"spin degeneracy shift kT ln 2 = {tau * np.log(2) * 1e3:.1f} meV")
print(f"1 K error changes 1/H at period 0.05 eV by {100 * temp_change:.2f} %")
print(f"oxide field from full traps {field:.4f} MV/cm")
print("success")
```

Output:

```
temperature 300 K; kT = 0.02585 eV; pi kT = 0.08122 eV
2 pi^2 kT = 0.5103 eV
decay rate of transform from quadrature = 0.08122 eV
rms width of thermal kernel = 0.04689 eV
period 0.200 eV: H = 4.003e-01, 1/H = 2.498e+00, sd of g = 1.63e+14 cm^-3 eV^-1
period 0.100 eV: H = 6.204e-02, 1/H = 1.612e+01, sd of g = 2.16e+15 cm^-3 eV^-1
period 0.050 eV: H = 7.542e-04, 1/H = 1.326e+03, sd of g = 3.55e+17 cm^-3 eV^-1
period 0.020 eV: H = 4.235e-10, 1/H = 2.361e+09, sd of g = 1.58e+24 cm^-3 eV^-1
equal-variance cusp kernel, period 0.05 eV: 1/H = 18.36
continuation: g = 6.66442, true 6.66449 1/eV
broad peak (sd 0.15 eV): raw error -4.45 %, after one correction -0.178 %
packet norm ratios, periods 0.1 and 0.05 eV: 6.348e-02, 7.769e-04
noise gain sd(g)/sigma_n: least squares 106.67, law 106.82 1/eV
film 10 nm, oxide 100 nm, sample step 5 meV
trap density 5.0e+16 cm^-3 at depth 0.40 eV
Fermi-level sweep -0.70 to -0.20 eV, 101 samples
oxide capacitance 0.03453 uF/cm2; gate error 0.10 mV
charge error 3.453e-06 uC/cm2 = 2.155e+13 cm^-3
total trap charge 0.00801 uC/cm2
tolerated error of g: 1.0e+17 cm^-3 eV^-1
finest period at 300 K: 57.1 meV (asymptotic 57.1)
finest period, noise 1000 times lower: 32.2 meV
finest period at 150 K: 32.3 meV
width (sd) of each doublet peak 4.0 meV
20 meV doublet: g at centre 2.19e+17, single 1.85e+18 cm^-3 eV^-1
largest charge difference 1.04e+13 cm^-3 = 0.48 sigma_n
separation d: 20 meV doublet 1.62, 40 meV doublet 21.41
20 meV decision error: formula 0.208, simulated 0.206
neglected Fermi-level error adds up to 4.63e+13 cm^-3 = 2.15 sigma_n
20 meV separation d with independent Fermi-level error: 0.87
band bending, traps full, film permittivity 10: 4.52 mV
band-edge states (rough) 5.0e+18 cm^-3
band-edge charge at trap centre 9.53e+11, at sweep top 2.18e+15 cm^-3
attempt rate (rough) 1.0e+12 1/s
emission time at 0.4 eV: 300 K 5.24e-06 s, 150 K 2.75e+01 s, 100 K 1.44e+08 s
emission time at deepest sweep point, 300 K: 5.75e-01 s
spin degeneracy shift kT ln 2 = 17.9 meV
1 K error changes 1/H at period 0.05 eV by 3.12 %
oxide field from full traps 0.0232 MV/cm
success
```
